# Why boron sits below the silicon adatom on Si(111)-√3: a program that tests the result

```python
"""
Result under test: a small trivalent atom X on Si(111)-root3 prefers the S5
site below a Si adatom to the T4 adatom site because of its size, and in S5 it
leaves the adatom band empty, because X brings one electron fewer than Si.

Model: orthogonal sp3 tight binding plus pair repulsion, total energy
  E = sum(occupied levels) + phi * sum(pair repulsion).
d0 = natural Si-Si length, d_X = natural X-Si length; the X-Si terms depend on
d/d_X only. dE(S5-T4) < 0 means that S5 is preferred.
Internal units: eV and angstrom; lengths are printed in nm.
The slab has one adatom, six layers of three atoms and three hydrogens.
"""
from itertools import product
from types import SimpleNamespace
import numpy as np
from scipy.optimize import minimize
from scipy.constants import e, epsilon_0, k, pi

D0, D_SMALL, D_LARGE = 2.35, 2.05, 2.50
E_S, E_P = -4.2, 1.7
SS, SP, PP_SIGMA, PP_PI = -2.1, 2.5, 2.7, -0.7
E_H, H_COUPLING = -0.4, 4.0
HOP_POWER, REP_POWER = 2.0, 4.5
X_CUT, N_CUT, PAIR_RANGE = 1.5, 10, 4.3
HUBBARD = 7.0
T_ANNEAL = 1100.0
CENTRE, BELOW, BOTTOM, ADATOM = 3, 6, 15, 18


def radial(x, power):
    return x**-power * np.exp(-power * ((x / X_CUT)**N_CUT - X_CUT**-N_CUT))


def pair_terms(vec, natural, strength):
    """Hopping blocks (s, px, py, pz) and unit repulsion of each pair."""
    d = np.linalg.norm(vec, axis=1)
    u = vec / d[:, None]
    h = np.empty((len(d), 4, 4))
    h[:, 0, 0] = SS
    h[:, 0, 1:] = SP * u
    h[:, 1:, 0] = -SP * u
    h[:, 1:, 1:] = ((PP_SIGMA - PP_PI) * u[:, :, None] * u[:, None, :]
                    + PP_PI * np.eye(3))
    h *= (strength * radial(d / natural, HOP_POWER))[:, None, None]
    return h, strength * radial(d / natural, REP_POWER)


def neighbours(pos, cell):
    images = np.array(list(product((-1, 0, 1), repeat=len(cell))))
    vec = (pos[None, :, None, :] + (images @ cell)[None, None]
           - pos[:, None, None, :])
    d = np.linalg.norm(vec, axis=-1)
    i, j, t = np.nonzero((d > 0.1) & (d < PAIR_RANGE))
    return i, j, images[t], vec[i, j, t]


def solve(pos, cell, kpts, electrons, phi, x=-1, d_x=D0, shift=None,
          strength=1.0, forces=False):
    n = len(pos)
    n_h = 3 if n == 19 else 0
    shift = np.zeros(n + n_h) if shift is None else shift
    i, j, img, vec = neighbours(pos, cell)
    has_x = (i == x) | (j == x)
    natural = np.where(has_x, d_x, D0)
    factor = np.where(has_x, strength, 1.0)
    hop, rep = pair_terms(vec, natural, factor)
    diagonal = np.concatenate([
        np.tile([E_S, E_P, E_P, E_P], n) + np.repeat(shift[:n], 4),
        E_H + shift[n:]])
    size = len(diagonal)
    filling = np.clip(electrons - 2.0 * np.arange(size), 0, 2)
    band, population = 0.0, np.zeros(size)
    density = np.zeros((len(i), 4, 4))
    levels, weights = [], []
    for kp in kpts:
        phase = np.exp(2j * pi * (img @ np.asarray(kp)))
        if np.abs(phase.imag).max() < 1e-12:
            phase = phase.real
        blocks = np.zeros((n, n, 4, 4), dtype=phase.dtype)
        np.add.at(blocks, (i, j), phase[:, None, None] * hop)
        ham = np.diag(diagonal).astype(phase.dtype)
        ham[:4*n, :4*n] += blocks.transpose(0, 2, 1, 3).reshape(4*n, 4*n)
        for b in range(n_h):
            s_orb, h_orb = 4 * (BOTTOM + b), 4 * n + b
            ham[s_orb, h_orb] = ham[h_orb, s_orb] = -H_COUPLING
            ham[s_orb+3, h_orb] = ham[h_orb, s_orb+3] = H_COUPLING
        w, c = np.linalg.eigh(ham)
        band += filling @ w / len(kpts)
        population += (np.abs(c)**2 @ filling) / len(kpts)
        levels.append(w)
        if n_h:
            weights.append(np.abs(c[:4*n, 39])**2)
        if forces:
            rho = (c * filling) @ c.conj().T
            rho = rho[:4*n, :4*n].reshape(n, 4, n, 4)
            part = rho[j, :, i, :].transpose(0, 2, 1)
            density += np.real(phase[:, None, None] * part) / len(kpts)
    out = SimpleNamespace(band=band, rep=0.5 * rep.sum(),
                          levels=np.array(levels))
    out.energy = band + phi * out.rep
    out.pop = np.concatenate([population[:4*n].reshape(n, 4).sum(1),
                              population[4*n:]])
    if n_h:
        out.weight40 = np.mean(weights, axis=0).reshape(n, 4).sum(1)
    if forces:
        pair_grad, step = np.zeros_like(vec), 1e-4
        for axis in range(3):
            move = np.zeros(3)
            move[axis] = step
            hp, rp = pair_terms(vec + move, natural, factor)
            hm, rm = pair_terms(vec - move, natural, factor)
            pair_grad[:, axis] = (np.sum(density * (hp - hm), axis=(1, 2))
                                  + 0.5 * phi * (rp - rm)) / (2 * step)
        out.grad = np.zeros_like(pos)
        np.add.at(out.grad, j, pair_grad)
        np.add.at(out.grad, i, -pair_grad)
        out.virial = np.array([
            np.sum((vec * pair_grad)[(i == a) | (j == a)]) for a in range(n)])
    return out


# Bulk silicon fixes the repulsion strength: no stress at bond length d0.
a_bulk = 4 * D0 / np.sqrt(3)
fcc = a_bulk / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
basis = a_bulk * np.array([[0, 0, 0], [0.25, 0.25, 0.25]])
k_bulk = [(np.array(q) + 0.5) / 4 for q in product(range(4), repeat=3)]
ds = 0.005
lo, mid, hi = [solve(basis * s, fcc * s, k_bulk, 8, 0.0)
               for s in (1 - ds, 1.0, 1 + ds)]
PHI = -(hi.band - lo.band) / (hi.rep - lo.rep)
e_lo, e_mid, e_hi = [r.band + PHI * r.rep for r in (lo, mid, hi)]
bulk_modulus = ((e_hi + e_lo - 2 * e_mid) / ds**2
                / (9 * a_bulk**3 / 4) * e * 1e30 / 1e9)
k_gamma = [np.array(q) / 4 for q in product(range(4), repeat=3)]
lv = solve(basis, fcc, k_gamma, 8, PHI).levels
bulk_gap = lv[:, 4].min() - lv[:, 3].max()

# Surface cell: layers stacked A B B C C A, adatom above a second-layer atom.
side = D0 * np.sqrt(8 / 3)
a1 = np.array([side, 0, 0])
a2 = np.array([side / 2, side * np.sqrt(3) / 2, 0])
cell = np.array([a1 + a2, -a1 + 2 * a2])
offset = (a1 + a2) / 3
atoms, z = [], 0.0
for layer, stack in enumerate((0, 1, 1, 2, 2, 0)):
    for m in range(3):
        atoms.append(stack * offset + m * a1 + np.array([0, 0, z]))
    z -= D0 / 3 if layer % 2 == 0 else D0
atoms.append(offset + np.array([0, 0, 1.35]))
start = np.array(atoms)
frac = start[:, :2] @ np.linalg.inv(cell[:, :2])
frac = (frac + 1e-6) % 1 - 1e-6
start[:, :2] = frac @ cell[:, :2]
start[CENTRE, 2] -= 0.25
free = np.array(list(range(12)) + [ADATOM])
K_RELAX = [(0, 0), (0.5, 0), (0, 0.5), (0.5, 0.5)]
SITES = {"S5": CENTRE, "T4": ADATOM}


def relax(initial, electrons=78, **options):
    scale = 5.0

    def place(y):
        pos = initial.copy()
        pos[free] += y.reshape(-1, 3) / scale
        return pos

    def objective(y):
        r = solve(place(y), cell, K_RELAX, electrons, PHI,
                  forces=True, **options)
        return r.energy, r.grad[free].ravel() / scale

    best = minimize(objective, np.zeros(3 * len(free)), jac=True,
                    method="BFGS", options={"gtol": 2e-4, "maxiter": 150})
    pos = place(best.x)
    r = solve(pos, cell, K_RELAX, electrons, PHI, forces=True, **options)
    r.pos, r.residual = pos, np.abs(r.grad[free]).max()
    return r


def distance(pos, p, q):
    i, j, _, vec = neighbours(pos, cell)
    return np.linalg.norm(vec[(i == p) & (j == q)], axis=1).min() / 10


# Forces from the density matrix against differences of the total energy.
probe = solve(start, cell, K_RELAX, 78, PHI, CENTRE, D_SMALL, forces=True)
force_error = 0.0
for atom, axis in ((ADATOM, 2), (CENTRE, 2), (0, 0)):
    side_energy = []
    for sign in (1, -1):
        moved = start.copy()
        moved[atom, axis] += sign * 1e-3
        side_energy.append(solve(moved, cell, K_RELAX, 78, PHI,
                                 CENTRE, D_SMALL).energy)
    numeric = (side_energy[0] - side_energy[1]) / 2e-3
    force_error = max(force_error, abs(numeric - probe.grad[atom, axis]))

clean = relax(start, electrons=79)
base = relax(start)
runs = [clean, base]
explicit, numeric_slope, small, large = {}, {}, {}, {}
for name, x in SITES.items():
    explicit[name] = -base.virial[x] / D0
    plus = relax(base.pos, x=x, d_x=D0 + 0.02)
    minus = relax(base.pos, x=x, d_x=D0 - 0.02)
    numeric_slope[name] = (plus.energy - minus.energy) / 0.04
    small[name] = relax(base.pos, x=x, d_x=D_SMALL)
    large[name] = relax(base.pos, x=x, d_x=D_LARGE)
    runs += [plus, minus, small[name], large[name]]
dE_small = small["S5"].energy - small["T4"].energy
dE_large = large["S5"].energy - large["T4"].energy
residual = max(r.residual for r in runs)


def difference(kpts=K_RELAX, level=0.0, strength=1.0):
    """E(S5) - E(T4) of the small atom at the relaxed positions."""
    energies = []
    for name, x in SITES.items():
        shift = np.zeros(22)
        shift[x] = level
        energies.append(solve(small[name].pos, cell, kpts, 78, PHI, x,
                              D_SMALL, shift, strength).energy)
    return energies[0] - energies[1]


n_x = {name: small[name].pop[x] for name, x in SITES.items()}
level_slope = (difference(level=0.1) - difference(level=-0.1)) / 0.2
dE_level = difference(level=0.5)
dE_strong = difference(strength=1.1)
dE_dense = difference(kpts=[(p / 4, q / 4) for p in range(4)
                            for q in range(4)])


def self_consistent(pos, x):
    """Coulomb energy with softened 1/R interaction, fixed positions."""
    hydrogens = pos[BOTTOM:BOTTOM+3] - np.array([0, 0, 1.5])
    sites = np.vstack([pos, hydrogens])
    coulomb = e / (4 * pi * epsilon_0) * 1e10
    grid = np.array(list(product(range(-20, 21), repeat=2))) @ cell
    gamma = np.zeros((22, 22))
    for p in range(22):
        r = sites[None, :, :] + grid[:, None, :] - sites[p]
        r2 = np.sum(r**2, axis=-1)
        gamma[p] = np.sum(coulomb / np.sqrt(r2 + (coulomb / HUBBARD)**2), 0)
    gamma = (gamma + gamma.T) / 2
    valence = np.array([4.0] * 19 + [1.0] * 3)
    valence[x] = 3.0
    excess = np.zeros(22)
    for _ in range(120):
        shift = gamma @ excess
        r = solve(pos, cell, K_RELAX, 78, PHI, x, D_SMALL, shift)
        new = r.pop - valence
        error = np.abs(new - excess).max()
        excess = excess + 0.08 * (new - excess)
    energy = r.energy - shift @ r.pop + 0.5 * new @ gamma @ new
    return energy, r.pop[x], error


scc = {name: self_consistent(small[name].pos, x) for name, x in SITES.items()}
dE_coulomb = scc["S5"][0] - scc["T4"][0]

k_band = [(p / 6, q / 6) for p in range(6) for q in range(6)]
bands = {name: solve(small[name].pos, cell, k_band, 78, PHI, x, D_SMALL)
         for name, x in SITES.items()}
gap = {name: b.levels[:, 39].min() - b.levels[:, 38].max()
       for name, b in bands.items()}
width = np.ptp(bands["S5"].levels[:, 39])
clean_band = solve(clean.pos, cell, k_band, 79, PHI)
clean_width = np.ptp(clean_band.levels[:, 39])
kT = k * T_ANNEAL / e

print(f"natural Si-Si length: {D0/10:.3f} nm")
print(f"natural X-Si length, small atom (boron-like): {D_SMALL/10:.3f} nm")
print(f"natural X-Si length, large atom: {D_LARGE/10:.3f} nm")
print(f"lateral distance, T4 axis to ideal first layer: "
      f"{D0*np.sqrt(8)/30:.4f} nm")
print(f"s and p levels: {E_S:.1f}, {E_P:.1f} eV")
print(f"hopping ss, sp, pp-sigma, pp-pi: {SS}, {SP}, {PP_SIGMA}, {PP_PI} eV")
print(f"fitted pair repulsion at natural length: {PHI:.3f} eV")
print(f"model bulk modulus: {bulk_modulus:.0f} GPa")
print(f"model bulk gap on coarse mesh: {bulk_gap:.2f} eV")
print(f"largest force-test error: {force_error:.1e} eV/angstrom")
print(f"largest residual force: {residual:.1e} eV/angstrom")
print(f"all-Si surface: adatom to first layer: "
      f"{distance(clean.pos, ADATOM, 0):.4f} nm")
print(f"all-Si surface: adatom to S5 atom: "
      f"{distance(clean.pos, ADATOM, CENTRE):.4f} nm")
print(f"all-Si surface: S5 atom to atom below: "
      f"{distance(clean.pos, CENTRE, BELOW):.4f} nm")
print(f"all-Si surface: width of half-filled band: {clean_width:.3f} eV")
for name, x in SITES.items():
    p = small[name].pos
    print(f"small X at {name}: X to first layer: {distance(p, x, 0):.4f} nm")
    print(f"small X at {name}: adatom to S5 atom: "
          f"{distance(p, ADATOM, CENTRE):.4f} nm")
    print(f"small X at {name}: S5 atom to atom below: "
          f"{distance(p, CENTRE, BELOW):.4f} nm")
    print(f"size slope dE/dd_X at {name}, bond stress: "
          f"{10*explicit[name]:.2f} eV/nm")
    print(f"size slope dE/dd_X at {name}, relaxed energies: "
          f"{10*numeric_slope[name]:.2f} eV/nm")
    print(f"electrons on small X at {name}: {n_x[name]:.3f}")
    print(f"same, with self-consistent Coulomb terms: {scc[name][1]:.3f}")
    print(f"gap below band 40, small X at {name}: {gap[name]:.3f} eV")
    print(f"adatom weight of band 40, small X at {name}: "
          f"{bands[name].weight40[ADATOM]:.3f}")
print(f"width of empty band, small X at S5: {width:.3f} eV")
print(f"dE(S5-T4), small atom: {dE_small:.3f} eV")
print(f"dE(S5-T4), large atom: {dE_large:.3f} eV")
print(f"d(dE)/d(level of X), from shifted levels: {level_slope:.3f}")
print(f"d(dE)/d(level of X), from populations: {n_x['S5']-n_x['T4']:.3f}")
print(f"dE, small atom, X levels raised by 0.5 eV: {dE_level:.3f} eV")
print(f"dE, small atom, X-Si terms 10 % stronger: {dE_strong:.3f} eV")
print(f"dE, small atom, denser k mesh: {dE_dense:.3f} eV")
print(f"on-site repulsion used for Coulomb estimate: {HUBBARD:.1f} eV")
print(f"dE, small atom, with Coulomb terms: {dE_coulomb:.3f} eV")
print(f"thermal energy at {T_ANNEAL:.0f} K: {kT:.4f} eV")
print(f"T4/S5 Boltzmann ratio from size term alone: "
      f"{np.exp(dE_small/kT):.1e}")

assert force_error < 2e-3
assert residual < 0.01
for name in SITES:
    # central differences over 0.04 angstrom leave a small cubic error
    assert abs(explicit[name] - numeric_slope[name]) < 0.06
    assert gap[name] > 0
    assert scc[name][2] < 0.02
assert explicit["S5"] > explicit["T4"]
assert dE_small < 0 < dE_large
assert abs(level_slope - (n_x["S5"] - n_x["T4"])) < 0.02
assert n_x["S5"] > n_x["T4"] and n_x["S5"] > 3.3
assert np.argmax(bands["S5"].weight40) == ADATOM
print("no test failed")
```

It prints:

```
natural Si-Si length: 0.235 nm
natural X-Si length, small atom (boron-like): 0.205 nm
natural X-Si length, large atom: 0.250 nm
lateral distance, T4 axis to ideal first layer: 0.2216 nm
s and p levels: -4.2, 1.7 eV
hopping ss, sp, pp-sigma, pp-pi: -2.1, 2.5, 2.7, -0.7 eV
fitted pair repulsion at natural length: 3.926 eV
model bulk modulus: 124 GPa
model bulk gap on coarse mesh: 3.47 eV
largest force-test error: 4.4e-06 eV/angstrom
largest residual force: 8.6e-04 eV/angstrom
all-Si surface: adatom to first layer: 0.2612 nm
all-Si surface: adatom to S5 atom: 0.2775 nm
all-Si surface: S5 atom to atom below: 0.2264 nm
all-Si surface: width of half-filled band: 0.189 eV
small X at S5: X to first layer: 0.2244 nm
small X at S5: adatom to S5 atom: 0.2400 nm
small X at S5: S5 atom to atom below: 0.2075 nm
size slope dE/dd_X at S5, bond stress: 35.95 eV/nm
size slope dE/dd_X at S5, relaxed energies: 35.96 eV/nm
electrons on small X at S5: 3.930
same, with self-consistent Coulomb terms: 3.454
gap below band 40, small X at S5: 1.272 eV
adatom weight of band 40, small X at S5: 0.356
small X at T4: X to first layer: 0.2314 nm
small X at T4: adatom to S5 atom: 0.2313 nm
small X at T4: S5 atom to atom below: 0.2250 nm
size slope dE/dd_X at T4, bond stress: -10.19 eV/nm
size slope dE/dd_X at T4, relaxed energies: -10.20 eV/nm
electrons on small X at T4: 3.551
same, with self-consistent Coulomb terms: 3.182
gap below band 40, small X at T4: 1.418 eV
adatom weight of band 40, small X at T4: 0.244
width of empty band, small X at S5: 0.174 eV
dE(S5-T4), small atom: -0.714 eV
dE(S5-T4), large atom: 0.889 eV
d(dE)/d(level of X), from shifted levels: 0.379
d(dE)/d(level of X), from populations: 0.379
dE, small atom, X levels raised by 0.5 eV: -0.523 eV
dE, small atom, X-Si terms 10 % stronger: -1.303 eV
dE, small atom, denser k mesh: -0.715 eV
on-site repulsion used for Coulomb estimate: 7.0 eV
dE, small atom, with Coulomb terms: -0.503 eV
thermal energy at 1100 K: 0.0948 eV
T4/S5 Boltzmann ratio from size term alone: 5.4e-04
no test failed
```
